# Why [001]-poled rhombohedral relaxor crystals show low hysteresis: a numerical check

```python
# Result under test: in a rhombohedral ferroelectric poled along [001] the four
# variants with Pz > 0 have equal energy at every field along [001], so this field does not
# drive walls between them; the response is reversible rotation until a phase jump.
# Energy per volume (zero stress), P = polarization, E = internal field:
#   G = -a/2 P^2 + b/4 P^4 - k (Px^2Py^2+Py^2Pz^2+Pz^2Px^2) - m Px^2Py^2Pz^2 - E.P
# p, q: in-plane and [001] components of P in a variant (p, p, q).
# friction: energy difference per volume needed to move a wall.
# restoring: stiffness that pulls the variant fractions back to equal shares.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import minimize_scalar

KV = 1e5                      # 1 kV/cm in V/m
P0 = 0.40                     # C/m^2
chi_par, chi_perp = 600 * epsilon_0, 6000 * epsilon_0
sixth_share = 0.8             # share of m in the rotational stiffness
Q11, Q12, Q44 = 0.055, -0.025, 0.03   # m^4/C^2
friction, restoring = 5e4, 1e5        # J/m^3
E_work, E_high = 10 * KV, 40 * KV
shear_modulus, heat_capacity = 5e10, 2.5e6   # Pa, J/(m^3 K), rough

# Landau coefficients from the chosen polarization and susceptibilities
u = P0**2 / 3
stiff = 1 / (4 * u * chi_perp)
k = (1 - sixth_share) * stiff
m = sixth_share * stiff / u
a = (1 / chi_par + 4 * m * u**2) / 2
b = (a + 4 * k * u + 2 * m * u**2) / (3 * u)

X = sp.symbols("x y z", real=True)
x2, y2, z2 = [s**2 for s in X]
PP = x2 + y2 + z2
landau = (-a / 2 * PP + b / 4 * PP**2
          - k * (x2 * y2 + y2 * z2 + z2 * x2) - m * x2 * y2 * z2)
energy = sp.lambdify(X, landau, "math")
gradient = sp.lambdify(X, [sp.diff(landau, s) for s in X], "math")
hessian = sp.lambdify(X, sp.hessian(landau, X).tolist(), "math")


def total(P, field):
    return energy(*P) - field @ P


def relax(P, field):
    """Downhill search for the local minimum reached from P."""
    P = np.array(P, float)
    for _ in range(500):
        g = np.array(gradient(*P)) - field
        if np.linalg.norm(g) < 1e-3:
            return P
        w, V = np.linalg.eigh(np.array(hessian(*P)))
        step = -V @ ((V.T @ g) / np.maximum(abs(w), 1e4))
        step *= min(1.0, 0.02 / np.linalg.norm(step))
        start = total(P, field)
        while total(P + step, field) > start + 1e-7:
            step = step / 2
        P = P + step
    raise RuntimeError("relaxation did not converge")


def strain(P):
    S = Q44 / 2 * np.outer(P, P)
    for i in range(3):
        S[i, i] = Q11 * P[i]**2 + Q12 * (P @ P - P[i]**2)
    return S


def branch(q, kk=k):
    """Derived rotation branch: squared in-plane component and field."""
    pp = (a - (b - 2 * kk) * q**2) / (2 * (b - kk - m * q**2))
    return pp, 2 * q * (q**2 - pp) * (kk + m * pp)


def jump_fields(kk):
    qT = np.sqrt(a / (b - 2 * kk))
    top = minimize_scalar(lambda q: -branch(q, kk)[1], bounds=(0.2, qT),
                          method="bounded", options={"xatol": 1e-10})
    return -top.fun, 2 * kk * qT**3


z_axis = np.array([0.0, 0.0, 1.0])
diag = np.ones(3) / np.sqrt(3)
seeds_001 = P0 / np.sqrt(3) * np.array(
    [[1, 1, 1], [-1, 1, 1], [1, -1, 1], [-1, -1, 1]], float)
seeds_111 = P0 / np.sqrt(3) * np.array(
    [[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)

# zero-field state and its stiffnesses
assert np.linalg.norm(gradient(*seeds_001[0])) < 1e-3
eig = np.linalg.eigvalsh(np.array(hessian(*seeds_001[0])))
assert np.allclose(eig, [1 / chi_perp, 1 / chi_perp, 1 / chi_par], rtol=1e-8)


def variant_table(direction, seeds, n=201):
    fields = np.linspace(0, E_work, n)
    G = np.zeros((n, 4))
    P = np.zeros((n, 4, 3))
    for j, seed in enumerate(seeds):
        now = seed
        for i, E in enumerate(fields):
            now = relax(now, E * direction)
            P[i, j], G[i, j] = now, total(now, E * direction)
    return fields, G, P


tab_001 = variant_table(z_axis, seeds_001)
tab_111 = variant_table(diag, seeds_111)
fields, G001, V001 = tab_001
_, G111, V111 = tab_111
assert np.all(np.sign(V111[-1]) == np.sign(seeds_111))   # variants survive

# equal energies, Pz and S33 for [001]; unequal energies for [111]
spread_001 = np.ptp(G001, axis=1).max()
gap_111 = G111[:, 1] - G111[:, 0]
assert spread_001 < 1e-3 and gap_111[-1] > friction
assert np.ptp(V001[:, :, 2], axis=1).max() < 1e-9
S33_all = [strain(P)[2, 2] for P in V001[-1]]
assert np.ptp(S33_all) < 1e-10
# slope of the energy gap equals minus the difference of polarization
slope = (gap_111[101] - gap_111[99]) / (fields[101] - fields[99])
assert abs(slope / ((V111[100, 0] - V111[100, 1]) @ diag) - 1) < 1e-4
E_start_111 = np.interp(friction, gap_111, fields)
E_start_simple = 3 * friction / (2 * P0)
assert abs(E_start_111 / E_start_simple - 1) < 0.04

# derived rotation branch against direct minimization
for i in (20, 100, 200):
    P = V001[i, 0]
    pp, E = branch(P[2])
    assert abs(P[0]**2 / pp - 1) < 1e-6 and abs(E / fields[i] - 1) < 1e-5
    assert np.linalg.eigvalsh(np.array(hessian(*P)))[0] > 0

# small-field susceptibility and piezoelectric coefficient
dE = 1e3
Pp, Pm = [relax(seeds_001[0], s * dE * z_axis) for s in (1, -1)]
chi33 = (chi_par + 2 * chi_perp) / 3
d33 = 2 * P0 / np.sqrt(3) * (Q11 * chi33 + 2 * Q12 * (chi_par - chi_perp) / 3)
assert abs((Pp[2] - Pm[2]) / (2 * dE) / chi33 - 1) < 1e-4
assert abs((strain(Pp) - strain(Pm))[2, 2] / (2 * dE) / d33 - 1) < 1e-4


def wall_cycles(table, direction, shares, stiffness, cycles=3):
    """Unipolar cycles with wall friction: (loop area, moved volume) of each."""
    E, G, P = table
    Pn = P @ direction
    v = np.array(shares, float)
    path = list(range(len(E))) + list(range(len(E) - 2, -1, -1))
    out = []
    for _ in range(cycles):
        moved, area, last = 0.0, 0.0, (E[0], v @ Pn[0])
        for i in path:
            while True:
                mu = G[i] + stiffness * (v - 0.25)
                src = int(np.argmax(np.where(v > 0, mu, -np.inf)))
                dst = int(np.argmin(mu))
                excess = mu[src] - mu[dst] - friction
                if excess <= 1e-6:
                    break
                part = min(v[src], excess / (2 * stiffness))
                v[src] -= part
                v[dst] += part
                moved += part
            new = (E[i], v @ Pn[i])
            area += (new[0] + last[0]) / 2 * (new[1] - last[1])
            last = new
        out.append((area, moved))
    return out


equal = [0.25] * 4
loop_001 = wall_cycles(tab_001, z_axis, [0.4, 0.3, 0.2, 0.1], restoring)
loop_111 = wall_cycles(tab_111, diag, equal, restoring)
loop_free = wall_cycles(tab_111, diag, equal, 1.0)   # almost no restoring force
assert all(moved == 0 for _, moved in loop_001)
assert abs(loop_001[-1][0]) < 1e-3
assert loop_111[-1][1] > 0.1
assert abs(loop_111[-1][0] / (friction * loop_111[-1][1]) - 1) < 0.03
assert loop_free[0][1] > 0.7 and loop_free[-1][1] == 0

# tilt of the field towards [110] that starts wall motion
p_w, q_w = V001[-1, 0, 0], V001[-1, 0, 2]
tilt = np.arcsin(friction / (2 * np.sqrt(2) * p_w * E_work))
moved_tilt = []
for factor in (0.95, 1.05):
    t = factor * tilt
    n = np.array([np.sin(t) / np.sqrt(2), np.sin(t) / np.sqrt(2), np.cos(t)])
    moved_tilt.append(
        wall_cycles(variant_table(n, seeds_001, 101), n, equal, restoring, 1)[0][1])
assert moved_tilt[0] == 0 and moved_tilt[1] > 0


def follow(E_max, n):
    """Follow one crystal state up and down in a [001] field."""
    up = np.linspace(0, E_max, n)
    path = np.concatenate([up, up[-2::-1]])
    P = seeds_001[0]
    states, jumps, loss = [], [], 0.0
    for E in path:
        new = relax(P + np.array([1e-4, 1e-4, 0]), E * z_axis)
        if np.linalg.norm(new - P) > 0.05:
            jumps.append(E)
            loss += total(P, E * z_axis) - total(new, E * z_axis)
        P = new
        states.append(P)
    Pz = np.array(states)[:, 2]
    area = np.sum((path[1:] + path[:-1]) / 2 * np.diff(Pz))
    return area, jumps, loss


area_low, jumps_low, _ = follow(E_work, 101)
area_high, jumps_high, loss_high = follow(E_high, 401)
E_up, E_down = jump_fields(k)
assert abs(area_low) < 1e-2 and not jumps_low
assert len(jumps_high) == 2
assert abs(jumps_high[0] - E_up) < 0.25 * KV
assert abs(jumps_high[1] - E_down) < 0.25 * KV
assert abs(area_high / loss_high - 1) < 0.05   # finite field step

# neglected effects: wall compatibility, shear stress, softening
A, B = V001[-1, 0], V001[-1, 1]
D = strain(A) - strain(B)


def mismatch(normal):
    n = normal / np.linalg.norm(normal)
    proj = np.eye(3) - np.outer(n, n)
    return np.abs(np.linalg.eigvalsh(proj @ D @ proj)).max()


assert mismatch(np.array([0, p_w, q_w])) < 1e-12
fixed_wall = mismatch(np.array([0.0, 1.0, 1.0]))
wall_turn = np.degrees(np.arctan2(q_w, p_w)) - 45
mismatch_energy = shear_modulus * (2 * fixed_wall)**2 / 2
tau = friction / (2 * Q44 * p_w**2)
stress = np.zeros((3, 3))
stress[0, 1] = stress[1, 0] = tau
assert abs(np.sum(stress * D) / friction - 1) < 1e-9
soft_up, soft_down = jump_fields(k / 2)

S_gain = strain(A)[2, 2] - strain(seeds_001[0])[2, 2]
print(f"P0 = {100*P0:.1f} uC/cm2")
print(f"relative chi_par, chi_perp = {chi_par/epsilon_0:.0f}, {chi_perp/epsilon_0:.0f}")
print(f"a = {a:.4e} V m/C")
print(f"b = {b:.4e} V m^5/C^3")
print(f"k = {k:.4e} V m^5/C^3")
print(f"m = {m:.4e} V m^9/C^5")
print(f"Q11, Q12, Q44 = {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"wall friction = {friction/1e3:.1f} kJ/m3")
print(f"restoring stiffness = {restoring/1e3:.1f} kJ/m3")
print(f"working field = {E_work/KV:.1f} kV/cm")
print(f"[001] simple field energy = {-P0*E_work/np.sqrt(3)/1e3:.1f} kJ/m3")
print(f"[001] relaxed energy change = {(G001[-1,0]-G001[0,0])/1e3:.1f} kJ/m3")
print(f"[001] largest spread of 4 energies = {spread_001:.1e} J/m3")
print(f"[111] favoured variant change = {(G111[-1,0]-G111[0,0])/1e3:.1f} kJ/m3")
print(f"[111] other three change = {(G111[-1,1]-G111[0,1])/1e3:.1f} kJ/m3")
print(f"[111] simple drive 2 P0 E/3 = {2*P0*E_work/3e3:.1f} kJ/m3")
print(f"[111] relaxed drive = {gap_111[-1]/1e3:.1f} kJ/m3")
print(f"[111] wall start, simple = {E_start_simple/KV:.3f} kV/cm")
print(f"[111] wall start, relaxed = {E_start_111/KV:.3f} kV/cm")
print(f"[001] relative chi33 = {chi33/epsilon_0:.0f}")
print(f"[001] small-field d33 = {d33*1e12:.0f} pm/V")
print(f"p, q at zero field = {100*P0/np.sqrt(3):.2f} uC/cm2 (both)")
print(f"p at working field = {100*p_w:.2f} uC/cm2")
print(f"q at working field = {100*q_w:.2f} uC/cm2")
print(f"[001] strain gain at working field = {100*S_gain:.3f} %")
print(f"[001] moved volume per cycle = {loop_001[-1][1]:.3f}")
print(f"[001] loop area to working field = {abs(area_low):.1e} J/m3")
print(f"[111] moved volume, third cycle = {loop_111[-1][1]:.3f}")
print(f"[111] loop area, third cycle = {loop_111[-1][0]/1e3:.2f} kJ/m3")
print(f"[111] friction work, third cycle = {friction*loop_111[-1][1]/1e3:.2f} kJ/m3")
print(f"[111] no restoring: moved, cycle 1 = {loop_free[0][1]:.3f}")
print(f"[111] no restoring: moved, cycle 3 = {loop_free[-1][1]:.3f}")
print(f"threshold tilt towards [110] = {np.degrees(tilt):.2f} deg")
print(f"moved at 0.95 of that tilt = {moved_tilt[0]:.4f}")
print(f"moved at 1.05 of that tilt = {moved_tilt[1]:.4f}")
print(f"phase jump on loading, formula = {E_up/KV:.2f} kV/cm")
print(f"phase jump on loading, followed = {jumps_high[0]/KV:.2f} kV/cm")
print(f"phase jump on unloading, formula = {E_down/KV:.2f} kV/cm")
print(f"phase jump on unloading, followed = {jumps_high[1]/KV:.2f} kV/cm")
print(f"[001] peak of the high-field cycle = {E_high/KV:.1f} kV/cm")
print(f"[001] loop area of that cycle = {area_high/1e3:.2f} kJ/m3")
print(f"energy lost in its two jumps = {loss_high/1e3:.2f} kJ/m3")
print(f"wall turn needed at working field = {wall_turn:.2f} deg")
print(f"strain mismatch if wall is fixed = {fixed_wall:.2e}")
print(f"assumed shear modulus = {shear_modulus/1e9:.0f} GPa")
print(f"mismatch energy, upper size = {mismatch_energy/1e3:.2f} kJ/m3")
print(f"shear stress that moves walls at working field = {tau/1e6:.1f} MPa")
print(f"k halved: jump on loading = {soft_up/KV:.2f} kV/cm")
print(f"k halved: jump on unloading = {soft_down/KV:.2f} kV/cm")
print(f"assumed heat capacity = {heat_capacity/1e6:.1f} MJ/(m3 K)")
print(f"[111] heating per cycle = {1e3*loop_111[-1][0]/heat_capacity:.1f} mK")
print("finished without a failed check")
```

Output:

```
P0 = 40.0 uC/cm2
relative chi_par, chi_perp = 600, 6000
a = 1.0165e+08 V m/C
b = 7.0588e+08 V m^5/C^3
k = 1.7647e+07 V m^5/C^3
m = 1.3235e+09 V m^9/C^5
Q11, Q12, Q44 = 0.055, -0.025, 0.03 m^4/C^2
wall friction = 50.0 kJ/m3
restoring stiffness = 100.0 kJ/m3
working field = 10.0 kV/cm
[001] simple field energy = -230.9 kJ/m3
[001] relaxed energy change = -248.2 kJ/m3
[001] largest spread of 4 energies = 0.0e+00 J/m3
[111] favoured variant change = -402.6 kJ/m3
[111] other three change = -156.4 kJ/m3
[111] simple drive 2 P0 E/3 = 266.7 kJ/m3
[111] relaxed drive = 246.2 kJ/m3
[111] wall start, simple = 1.875 kV/cm
[111] wall start, relaxed = 1.904 kV/cm
[001] relative chi33 = 4200
[001] small-field d33 = 1313 pm/V
p, q at zero field = 23.09 uC/cm2 (both)
p at working field = 21.43 uC/cm2
q at working field = 26.46 uC/cm2
[001] strain gain at working field = 0.129 %
[001] moved volume per cycle = 0.000
[001] loop area to working field = 7.8e-06 J/m3
[111] moved volume, third cycle = 0.752
[111] loop area, third cycle = 37.50 kJ/m3
[111] friction work, third cycle = 37.58 kJ/m3
[111] no restoring: moved, cycle 1 = 0.750
[111] no restoring: moved, cycle 3 = 0.000
threshold tilt towards [110] = 4.73 deg
moved at 0.95 of that tilt = 0.0000
moved at 1.05 of that tilt = 0.0125
phase jump on loading, formula = 30.71 kV/cm
phase jump on loading, followed = 30.80 kV/cm
phase jump on unloading, formula = 20.83 kV/cm
phase jump on unloading, followed = 20.80 kV/cm
[001] peak of the high-field cycle = 40.0 kV/cm
[001] loop area of that cycle = 72.27 kJ/m3
energy lost in its two jumps = 72.94 kJ/m3
wall turn needed at working field = 6.00 deg
strain mismatch if wall is fixed = 2.29e-04
assumed shear modulus = 50 GPa
mismatch energy, upper size = 5.23 kJ/m3
shear stress that moves walls at working field = 18.1 MPa
k halved: jump on loading = 23.13 kV/cm
k halved: jump on unloading = 10.02 kV/cm
assumed heat capacity = 2.5 MJ/(m3 K)
[111] heating per cycle = 15.0 mK
finished without a failed check
```
